# Upper limits on the exchange enhancement factor: 1.804 and 1.174: test program

```python
"""Upper limits on the exchange enhancement ratio Fbar = E_x / E_x(LDA).

Result under test, for closed-shell densities n:
  Fbar <= C_LO / (2^(1/3) A)   for any even electron number,
  Fbar <= C_1  / (2^(1/3) A)   for two electrons in one orbital.
A    : uniform-gas coefficient, E_x(LDA) = -A K int n^(4/3), K = e^2/(4 pi eps0)
C_LO : Lieb-Oxford constant (input), indirect energy W >= -C_LO K int n^(4/3)
C_1  : best constant for one electron, U <= C_1 K int n^(4/3), int n = 1,
       obtained here from the Lane-Emden equation of index 3.
U is the Hartree energy. Energies are in units of K/length unless stated.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import gammaincinv, spherical_jn
from pyscf import gto
from pyscf.dft import libxc

pi = np.pi
A = 0.75 * (3 / pi) ** (1 / 3)
C_LO = 1.679
limit_general = C_LO / (2 ** (1 / 3) * A)


def radial_integrals(r, n):
    """Electron number, Hartree energy / K and int n^(4/3) of a radial density."""
    charge = CubicSpline(r, 4 * pi * r**2 * n).antiderivative()(r)
    hartree = CubicSpline(r, 4 * pi * r * n * charge).integrate(r[0], r[-1])
    local = CubicSpline(r, 4 * pi * r**2 * n ** (4 / 3)).integrate(r[0], r[-1])
    return charge[-1], hartree, local


# Uniform gas: density matrix from the filled Fermi sphere, then hole energy.
k = np.linspace(0, 1, 2001)
x_test = 2.7
sphere_sum = 3 * simpson(k**2 * np.sinc(k * x_test / pi), x=k)
assert abs(sphere_sum - 3 * spherical_jn(1, x_test) / x_test) < 1e-9
x = np.linspace(1e-8, 300, 150001)
k_fermi = (3 * pi**2) ** (1 / 3)  # at unit density
A_hole = 9 * pi / k_fermi**2 * simpson(spherical_jn(1, x) ** 2 / x, x=x)
assert abs(A_hole - A) < 1e-4  # the hole integral is cut at x = 300

# Lane-Emden equation of index 3: theta'' + 2 theta'/xi + theta^3 = 0.
xi0 = 1e-3


def surface(xi, y):
    return y[0]


surface.terminal = True
solution = solve_ivp(
    lambda xi, y: [y[1], -2 * y[1] / xi - y[0] ** 3], (xi0, 10),
    [1 - xi0**2 / 6 + xi0**4 / 40, -xi0 / 3 + xi0**3 / 10],
    method="DOP853", rtol=1e-11, atol=1e-13, max_step=0.05,
    events=surface, dense_output=True)
xi1 = solution.t_events[0][0]
mu = -xi1**2 * solution.y_events[0][0][1]
C_1 = 0.75 * (4 * pi) ** (1 / 3) * mu ** (-2 / 3)
limit_singlet = C_1 / (2 ** (1 / 3) * A)

# One-electron ratios U / (N^(2/3) int n^(4/3)) from quadrature.
grid = np.linspace(0, xi1, 6001)
theta = np.clip(solution.sol(np.maximum(grid, xi0))[0], 0, None)
r = np.linspace(0, 25, 12001)
ball = np.linspace(0, 1, 2001)
profiles = {
    "extremal": (grid, theta**3),
    "exponential": (r, np.exp(-2 * r)),
    "Gaussian": (r, np.exp(-r**2)),
    "uniform ball": (ball, np.ones_like(ball)),
    "hollow shell": (r, r**2 * np.exp(-r**2)),
}
ratio = {}
for name, (points, density) in profiles.items():
    number, hartree, local = radial_integrals(points, density)
    ratio[name] = hartree / (number ** (2 / 3) * local)
    assert ratio[name] <= C_1 + 1e-6, name
assert abs(ratio["extremal"] - C_1) < 1e-6

# Shell matching of the extremal profile m(R) to an exponential density n(r).
node, weight = np.polynomial.legendre.leggauss(300)
low, high = 0.01, xi1 - 0.02
R = low + (high - low) * (node + 1) / 2
wR = weight * (high - low) / 2
th, dth = solution.sol(R)
q = -R**2 * dth / mu
m = th**3 / (4 * pi * mu)
r_map = gammaincinv(3, q) / 2
n_map = np.exp(-2 * r_map) / pi
slope = m * R**2 / (n_map * r_map**2)
h = R / r_map
dh = 1 / r_map - R * slope / r_map**2
shell = 4 * pi * R**2 * wR
local_true = np.sum(shell * m * n_map ** (1 / 3))
local_tangent = np.sum(shell * m ** (4 / 3) * (h + R * dh / 3))
hartree_map = np.sum(shell * m * q / r_map)
assert abs(C_1 * local_tangent - hartree_map) < 1e-4
assert local_true > local_tangent + 1e-4

# Harmonic-oscillator s and p orbitals; only their Coulomb integrals are used.
mol = gto.M(atom="H 0 0 0", spin=1, verbose=0,
            basis={"H": [[0, [0.5, 1.0]], [1, [0.5, 1.0]]]})
eri = mol.intor("int2e").reshape(4, 4, 4, 4)
J = np.einsum("iijj->ij", eri)
Kx = np.einsum("ijji->ij", eri)


def interaction(spin_orbitals):
    """Electron repulsion of a determinant of (orbital, spin) pairs."""
    return 0.5 * sum(J[a, b] - (s == t) * Kx[a, b]
                     for a, s in spin_orbitals for b, t in spin_orbitals)


r_ho = np.linspace(0, 10, 8001)
n_spin = pi**-1.5 * np.exp(-r_ho**2) * (1 + 2 * r_ho**2)
N_pol, U_pol, _ = radial_integrals(r_ho, n_spin)
N_ho, U_ho, I_ho = radial_integrals(r_ho, 2 * n_spin)
assert abs(N_pol - 4) < 1e-7 and abs(N_ho - 8) < 1e-7
W_pol = interaction([(i, 0) for i in range(4)]) - U_pol
W_closed = interaction([(i, s) for i in range(4) for s in (0, 1)]) - U_ho
assert abs(W_closed - 2 * W_pol) < 1e-6
F_ho = -W_closed / (A * I_ho)
assert F_ho < limit_general

# Two-electron singlet: the indirect energy is minus half the Hartree energy.
_, U_pair, _ = radial_integrals(r_ho, 2 * pi**-1.5 * np.exp(-r_ho**2))
W_pair = interaction([(0, 0), (0, 1)]) - U_pair
assert abs(W_pair + U_pair / 2) < 1e-6

# Rearrangement of a non-spherical one-electron density (p orbital along z).
g, wg = np.polynomial.legendre.leggauss(400)
rp, wr = 3.5 * (g + 1), 3.5 * wg
cosine, wc = (g + 1) / 2, wg  # both hemispheres counted
n_p = 2 * pi**-1.5 * np.outer(rp**2 * np.exp(-rp**2), cosine**2)
volume = 2 * pi * np.outer(rp**2 * wr, wc)
order = np.argsort(-n_p.ravel())
n_sorted, v_sorted = n_p.ravel()[order], volume.ravel()[order]
dq = n_sorted * v_sorted
q_mid = np.cumsum(dq) - dq / 2
r_mid = (3 * (np.cumsum(v_sorted) - v_sorted / 2) / (4 * pi)) ** (1 / 3)
U_p = J[3, 3] / 2
U_rearranged = np.sum(dq * q_mid / r_mid)
ratio_p = U_p / np.sum(n_sorted ** (4 / 3) * v_sorted)
assert abs(dq.sum() - 1) < 1e-6
assert U_rearranged > U_p + 1e-3 and ratio_p < C_1

# Two-electron density with constant reduced gradient s and a distant cutoff.
s_const = 4.0
b = 1e-3
c = 2 / 3 * (3 * pi**2) ** (1 / 3) * s_const


def electron_excess(t):
    """Electron number minus 2 for a cutoff at ln(1 + c r/b) = t."""
    e = np.exp(-t)
    inner = t - 2 * (1 - e) + (1 - e**2) / 2
    tail = (1 - e) ** 2 / 3 + 2 * (1 - e) / 9 + 2 / 27
    return 4 * pi / c**3 * (inner + tail) - 2


t_cut = brentq(electron_excess, 1, 300)
t = np.linspace(0, t_cut, 60001)
rc = b * np.expm1(t) / c
nc = (b + c * rc) ** -3.0
jac = b * np.exp(t) / c
charge = CubicSpline(t, 4 * pi * rc**2 * nc * jac).antiderivative()(t)
I_inner = simpson(4 * pi * rc**2 * nc ** (4 / 3) * jac, x=t)
U_inner = simpson(4 * pi * rc * nc * charge * jac, x=t)
decay = 3 * c / (b + c * rc[-1])
z = np.linspace(0, 60, 6001)
r_tail = rc[-1] + z / decay
n_tail = nc[-1] * np.exp(-z)
N_tail = simpson(4 * pi * r_tail**2 * n_tail, x=z) / decay
I_tail = simpson(4 * pi * r_tail**2 * n_tail ** (4 / 3), x=z) / decay
q_tail = charge[-1] + CubicSpline(
    z, 4 * pi * r_tail**2 * n_tail / decay).antiderivative()(z)
U_tail = simpson(4 * pi * r_tail * n_tail * q_tail, x=z) / decay
assert abs(charge[-1] + N_tail - 2) < 1e-5
assert abs(I_inner / (4 * pi / (3 * b * c**3)) - 1) < 1e-6
assert I_tail / I_inner < 1e-12
F_exact_const = (U_inner + U_tail) / 2 / (A * (I_inner + I_tail))
for r_probe in (0.2 * b, 5 * b):
    d = 1e-4 * r_probe
    up, down = (b + c * (r_probe + d)) ** -3, (b + c * (r_probe - d)) ** -3
    n_probe = (b + c * r_probe) ** -3
    s_probe = (down - up) / (2 * d) / (2 * k_fermi * n_probe ** (4 / 3))
    assert abs(s_probe - s_const) < 1e-5

# Semilocal functionals on the region that carries the exchange energy.
tg = 6 * (node + 1)
rg = b * np.expm1(tg) / c
ng = (b + c * rg) ** -3.0
grad = -3 * c * (b + c * rg) ** -4.0
wgt = 6 * weight * 4 * pi * rg**2 * b * np.exp(tg) / c * ng
rho = np.array([ng, grad, 0 * ng, 0 * ng])
E_lda = np.sum(wgt * libxc.eval_xc("LDA,", ng, spin=0)[0])
F_pbe = np.sum(wgt * libxc.eval_xc("PBE,", rho, spin=0)[0]) / E_lda
F_b88 = np.sum(wgt * libxc.eval_xc("B88,", rho, spin=0)[0]) / E_lda
assert abs(E_lda / (-A * I_inner) - 1) < 1e-3  # region is cut at t = 12
assert F_exact_const < limit_singlet < F_pbe < limit_general < F_b88

# Worked example in SI units: n(r) = 2/(pi a^3) exp(-2 r/a).
a = 0.05e-9
K = sc.e**2 / (4 * pi * sc.epsilon_0)
ra = np.linspace(0, 25 * a, 12001)
na = 2 / (pi * a**3) * np.exp(-2 * ra / a)
N_a, U_a, I_a = radial_integrals(ra, na)
E_x = -K * U_a / 2
E_local = -A * K * I_a
F_a = E_x / E_local
assert abs(N_a - 2) < 1e-7
assert abs(E_x / (-5 * K / (8 * a)) - 1) < 1e-7
assert F_a < limit_singlet

singlet_rounded = round(C_1, 3) / (2 ** (1 / 3) * A)
assert round(limit_general, 3) == 1.804
assert round(C_1, 3) == 1.092 and round(singlet_rounded, 3) == 1.174

print(f"A, uniform-gas coefficient (dimensionless): {A:.6f}")
print(f"A from the hole integral (dimensionless): {A_hole:.5f}")
print(f"C_LO, input (dimensionless): {C_LO:.3f}")
print(f"C_LO / A (dimensionless): {C_LO / A:.4f}")
print(f"General limit on Fbar (dimensionless): {limit_general:.4f}")
print(f"Lane-Emden surface xi1 (dimensionless): {xi1:.5f}")
print(f"Lane-Emden mu (dimensionless): {mu:.5f}")
print(f"C_1 from mu (dimensionless): {C_1:.5f}")
print(f"C_1 / A (dimensionless): {C_1 / A:.4f}")
print(f"Sharp singlet limit (dimensionless): {limit_singlet:.5f}")
print(f"Singlet limit, C_1 rounded (dimensionless): {singlet_rounded:.5f}")
for name, value in ratio.items():
    print(f"{name}: one-electron ratio {value:.5f}, "
          f"singlet Fbar {value / (2 ** (1 / 3) * A):.5f} (dimensionless)")
print(f"p orbital: one-electron ratio (dimensionless): {ratio_p:.4f}")
print(f"p orbital: U (K/oscillator length): {U_p:.4f}")
print(f"p orbital rearranged: U (K/osc. length): {U_rearranged:.4f}")
print(f"Shell matching: int n^(4/3) (1/a): {local_true:.5f}")
print(f"Shell matching: tangent bound (1/a): {local_tangent:.5f}")
print(f"Shell matching: C_1 * bound (1/a): {C_1 * local_tangent:.5f}")
print(f"Shell matching: U/K (1/a): {hartree_map:.5f}")
print(f"Oscillator, 4 polarized: W (K/osc. length): {W_pol:.5f}")
print(f"Oscillator, 8 closed-shell: E_x (K/osc. length): {W_closed:.5f}")
print(f"Oscillator, 8 electrons: Fbar (dimensionless): {F_ho:.4f}")
print(f"Constant-s density: s (dimensionless): {s_const:.1f}")
print(f"Constant-s density: c (dimensionless): {c:.4f}")
print(f"Constant-s cutoff ln(1+cR/b) (dimensionless): {t_cut:.2f}")
print(f"Constant-s exact Fbar (dimensionless): {F_exact_const:.4f}")
print(f"Constant-s PBE Fbar (dimensionless): {F_pbe:.4f}")
print(f"Constant-s B88 Fbar (dimensionless): {F_b88:.4f}")
print(f"Example: a (nm): {a * 1e9:.3f}")
print(f"Example: K (eV nm): {K / sc.e * 1e9:.5f}")
print(f"Example: int n^(4/3) (1/nm): {I_a * 1e-9:.4f}")
print(f"Example: Hartree energy (eV): {K * U_a / sc.e:.4f}")
print(f"Example: exact E_x (eV): {E_x / sc.e:.4f}")
print(f"Example: exact E_x (J): {E_x:.4e}")
print(f"Example: local E_x (eV): {E_local / sc.e:.4f}")
print(f"Example: singlet bound (eV): {limit_singlet * E_local / sc.e:.4f}")
print(f"Example: general bound (eV): {limit_general * E_local / sc.e:.4f}")
print(f"Example: Fbar (dimensionless): {F_a:.5f}")
print("OK")
```

Output:

```
A, uniform-gas coefficient (dimensionless): 0.738559
A from the hole integral (dimensionless): 0.73855
C_LO, input (dimensionless): 1.679
C_LO / A (dimensionless): 2.2733
General limit on Fbar (dimensionless): 1.8044
Lane-Emden surface xi1 (dimensionless): 6.89685
Lane-Emden mu (dimensionless): 2.01824
C_1 from mu (dimensionless): 1.09182
C_1 / A (dimensionless): 1.4783
Sharp singlet limit (dimensionless): 1.17333
Singlet limit, C_1 rounded (dimensionless): 1.17353
extremal: one-electron ratio 1.09182, singlet Fbar 1.17333 (dimensionless)
exponential: one-electron ratio 1.08488, singlet Fbar 1.16588 (dimensionless)
Gaussian: one-electron ratio 1.08866, singlet Fbar 1.16994 (dimensionless)
uniform ball: one-electron ratio 0.96720, singlet Fbar 1.03941 (dimensionless)
hollow shell: one-electron ratio 1.05731, singlet Fbar 1.13625 (dimensionless)
p orbital: one-electron ratio (dimensionless): 0.9756
p orbital: U (K/oscillator length): 0.3258
p orbital rearranged: U (K/osc. length): 0.3633
Shell matching: int n^(4/3) (1/a): 0.28805
Shell matching: tangent bound (1/a): 0.28622
Shell matching: C_1 * bound (1/a): 0.31250
Shell matching: U/K (1/a): 0.31250
Oscillator, 4 polarized: W (K/osc. length): -1.89498
Oscillator, 8 closed-shell: E_x (K/osc. length): -3.78995
Oscillator, 8 electrons: Fbar (dimensionless): 1.0850
Constant-s density: s (dimensionless): 4.0
Constant-s density: c (dimensionless): 8.2498
Constant-s cutoff ln(1+cR/b) (dimensionless): 90.23
Constant-s exact Fbar (dimensionless): 0.1094
Constant-s PBE Fbar (dimensionless): 1.6542
Constant-s B88 Fbar (dimensionless): 2.0331
Example: a (nm): 0.050
Example: K (eV nm): 1.43996
Example: int n^(4/3) (1/nm): 14.5168
Example: Hartree energy (eV): 35.9991
Example: exact E_x (eV): -17.9996
Example: exact E_x (J): -2.8838e-18
Example: local E_x (eV): -15.4386
Example: singlet bound (eV): -18.1146
Example: general bound (eV): -27.8567
Example: Fbar (dimensionless): 1.16588
OK
```
